Rashba splitting of the xy subband at a t2g oxide interface

**Definitions and conventions**

The model has one t2g shell, the orbitals yz, zx and xy, on each site of a square lattice with constant a. The interface normal is z. The lattice has the symmetry C4v: fourfold rotation about z and the vertical mirrors, but no mirror z → −z. Energies are in eV or meV, lengths in nm, and angular momenta in units of ħ. The Pauli matrices σ act on the real spin S = σ/2.

Without spin-orbit coupling and without inversion breaking, the band energies are

ε_xy = 2t1(2 − cos k_x a − cos k_y a)
ε_yz = Δ + 2t2(1 − cos k_x a) + 2t1(1 − cos k_y a)
ε_zx = Δ + 2t1(1 − cos k_x a) + 2t2(1 − cos k_y a).

An orbital hops with the large amplitude t1 along the two axes in its name and with the small amplitude t2 along the third. Thus xy is light in both in-plane directions, while yz is heavy along x. Confinement along z puts yz and zx above xy by Δ > 0 at k = 0, so the lowest subband has xy character.

The spin-orbit term is λ L·S with λ > 0. In this convention the bulk t2g levels split by 3λ/2. Other conventions differ by factors, so λ must be matched before numbers are compared.

Inversion breaking enters through the nearest-neighbour amplitude

γ = ⟨xy,R|H|zx,R+aŷ⟩.

The result to be derived is that, for λ ≪ Δ and small k, the lowest doublet has the spin Hamiltonian

H_R = α(k_y σ_x − k_x σ_y), α = 2aγλ/Δ. (1)

Since (k_y σ_x − k_x σ_y)² = k_x² + k_y² = k², its energies are ±αk and the branches are separated by 2αk = 4aγλk/Δ.

**The two couplings**

*Hopping.* Take a bond along y. The mirror x → −x leaves it in place. Under this mirror xy and zx are odd and yz is even, so xy–zx hopping is allowed, while xy–yz and yz–zx hopping are forbidden. The mirror z → −z would forbid xy–zx as well, because xy is even and zx odd under it; the interface removes that mirror. Finally, y → −y exchanges the bonds +aŷ and −aŷ. Here xy is odd and zx even, so the amplitudes on the two bonds are γ and −γ. The same mirror forbids an on-site xy–zx term. The Bloch sum is

⟨xy|H|zx⟩ = γ(e^{ik_y a} − e^{−ik_y a}) = 2iγ sin k_y a.

The diagonal mirror x ↔ y turns zx into yz and leaves xy unchanged, so

⟨xy|H|yz⟩ = 2iγ sin k_x a.

Hopping between yz and zx to diagonal neighbours is left out. It varies as sin k_x a sin k_y a, which is of second order in k.

*Spin-orbit coupling.* With L = −i r×∇ acting on the angular functions,

L_x(xy) = −i(y∂_z − z∂_y)xy = i zx
L_y(xy) = −i(z∂_x − x∂_z)xy = −i yz
L_z(xy) = −i(x∂_y − y∂_x)xy = −i(x² − y²).

The last function belongs to the e_g shell and is dropped. In the same way L_z(yz) = −i zx and L_z(zx) = i yz.

The total couplings out of xy are the Hermitian conjugates of the hopping terms plus (λ/2)L·σ:

V_yz = ⟨yz|H|xy⟩ = −2iγ sin k_x a − iλσ_y/2 = −i(2γ sin k_x a + λσ_y/2)
V_zx = ⟨zx|H|xy⟩ = −2iγ sin k_y a + iλσ_x/2 = −i(2γ sin k_y a − λσ_x/2). (2)

Both mechanisms connect xy to the same two orbitals, so they can interfere.

**First derivation: eliminating the upper orbitals**

Let χ be the xy spinor, η the amplitudes on yz and zx, V the column of couplings (2), and H_h the Hamiltonian within yz and zx. The Schrödinger equation reads

ε_xy χ + V†η = Eχ
Vχ + H_h η = Eη.

The second line gives η = −(H_h − E)⁻¹Vχ. Inserting this in the first gives

[ε_xy − V†(H_h − E)⁻¹V]χ = Eχ. (3)

To second order in the couplings, E in the denominator is replaced by ε_xy, and H_h by its band energies. The denominators become

Δ_yz(k) = ε_yz − ε_xy = Δ − 2(t1 − t2)(1 − cos k_x a)
Δ_zx(k) = ε_zx − ε_xy = Δ − 2(t1 − t2)(1 − cos k_y a).

The factors −i cancel in V†V, and σ_x² = σ_y² = 1, so

V_yz†V_yz = 4γ² sin² k_x a + λ²/4 + 2γλ sin k_x a σ_y
V_zx†V_zx = 4γ² sin² k_y a + λ²/4 − 2γλ sin k_y a σ_x.

The squares move both spin states together. The cross terms contain the spin, and with the minus sign of (3) they give

H_spin = 2γλ[σ_x sin k_y a/Δ_zx(k) − σ_y sin k_x a/Δ_yz(k)]. (4)

For small k, sin k_x a → k_x a and both denominators tend to Δ. This is equation (1) with α = 2aγλ/Δ.

*Physical meaning.* Set λ = 0 and let k point along x. To first order in γ the lowest state is |xy⟩ + c|yz⟩ with

c = −⟨yz|H|xy⟩/Δ_yz = 2iγ sin k_x a/Δ_yz.

The imaginary admixture carries an orbital moment:

⟨L_y⟩ = 2Re[c*⟨yz|L_y|xy⟩] = 2Re[(−2iγ sin k_x a/Δ_yz)(−i)] = −4γ sin k_x a/Δ_yz.

The spin-orbit energy of this moment is λ⟨L_y⟩σ_y/2 = −2γλ sin k_x a σ_y/Δ_yz, which is the σ_y term of (4). Inversion breaking makes an orbital moment that reverses with k, and spin-orbit coupling turns it into a spin splitting. If γ = 0, the Hamiltonian is even in the in-plane k, and this together with time reversal keeps every level doubly degenerate. The same holds in the layered model below, so there the confining field alone gives no splitting. If λ = 0, the spin is free and there is again no splitting.

*Range in k.* Along x, with q = ka, the cosine expands as 1 − cos q ≈ q²/2. The ratio of the splitting from (4) to its linear law is then

(1 − q²/6)/[1 − (t1 − t2)q²/Δ] ≈ 1 + q²[(t1 − t2)/Δ − 1/6]. (5)

Along the diagonal each component is q/√2, so the coefficient of q² is halved. When t1 − t2 > Δ/6, the splitting grows faster than linearly, because the light xy band rises towards the heavy band. At the crossing wave vector k_c, where

2(t1 − t2)(1 − cos k_c a) = Δ,

the denominator in (4) vanishes and the expansion fails. The true levels stay finite there, but they are strong mixtures of xy and yz.

*Next order in λ.* H_h also contains (λ/2)L_zσ_z, which gives

(H_h − E)⁻¹ ≈ 1/Δ − (λ/2)L_zσ_z/Δ²

and hence an extra term +(λ/2)V†L_zσ_zV/Δ² in (3). For k along x, V_yz = −i(g + λσ_y/2) with g = 2γk_x a, and V_zx = iλσ_x/2. The part linear in g is

V_zx†(−i)σ_z(−ig) + h.c. = (−iλσ_x/2)(−i)σ_z(−ig) + h.c. = (iλg/2)σ_xσ_z + h.c.

Because σ_xσ_z = −iσ_y, this equals λgσ_y/2 + h.c. = λgσ_y. The extra term is therefore λ²gσ_y/(2Δ²) = λ²γk_x a σ_y/Δ². Compared with the leading −2γλk_x a σ_y/Δ, it changes α by the factor

1 − λ/(2Δ). (6)

The shift of E in the denominator matters from fourth order in the couplings onward and does not alter (6).

**Second derivation: spin-orbit coupling first, hopping second**

Now diagonalize the spin-orbit term at k = 0 without expanding in λ. Using σ_x↑ = ↓ and σ_y↑ = i↓,

λL·S|xy↑⟩ = (λ/2)(i|zx⟩ − i·i|yz⟩)↓ = (λ/2)(|yz⟩ + i|zx⟩)↓ = (λ/√2)|+↓⟩,

where |±⟩ = (|yz⟩ ± i|zx⟩)/√2. From the action of L_z,

L_z|+⟩ = (−i|zx⟩ + i·i|yz⟩)/√2 = −|+⟩.

The spin-orbit energy of |+↓⟩ is therefore (λ/2)(−1)(−1) = λ/2. Conservation of the effective angular momentum about z closes the pair, and in the basis |xy↑⟩, |+↓⟩ the Hamiltonian is

[[0, λ/√2], [λ/√2, D]], D = Δ + λ/2.

Its lower eigenvector is

|1⟩ = cos θ|xy↑⟩ − sin θ|+↓⟩, tan 2θ = √2λ/D.

The remaining doublet, |+↑⟩ and |−↓⟩, has energy Δ − λ/2. The characteristic polynomial E(E − D) − λ²/2 at this energy equals (Δ − λ/2)(−λ) − λ²/2 = −λΔ < 0. The energy thus lies between the two roots, and |1⟩ belongs to the lowest doublet for every positive λ and Δ.

For the opposite spin, σ_x↓ = ↑ and σ_y↓ = −i↑ give

λL·S|xy↓⟩ = (λ/2)(i|zx⟩ − |yz⟩)↑ = −(λ/√2)|−↑⟩.

The coupling has the opposite sign, so the partner state is

|2⟩ = cos θ|xy↓⟩ + sin θ|−↑⟩.

Now let k be small. The band energies change by terms of order k², so the part of the Hamiltonian linear in k is the inversion-breaking hopping H₁, with ⟨xy|H₁|yz⟩ = 2iγk_x a and ⟨xy|H₁|zx⟩ = 2iγk_y a. First-order degenerate perturbation theory in the pair |1⟩, |2⟩ then gives the whole linear splitting of this model.

H₁ conserves spin, and the two parts of |1⟩ have opposite spins, so ⟨1|H₁|1⟩ = 0; likewise ⟨2|H₁|2⟩ = 0. The off-diagonal element is

⟨1|H₁|2⟩ = sin θ cos θ[⟨xy|H₁|−⟩ − ⟨+|H₁|xy⟩].

The two elements are

⟨xy|H₁|−⟩ = (2iγk_x a − i·2iγk_y a)/√2 = √2γa(k_y + ik_x)
⟨+|H₁|xy⟩ = [(2iγk_x a + i·2iγk_y a)/√2]* = −√2γa(k_y + ik_x).

They add up:

⟨1|H₁|2⟩ = √2γa sin 2θ (k_y + ik_x).

The upper right element of α(k_yσ_x − k_xσ_y) is α(k_y + ik_x), since that element of σ_y is −i. The form of (1) is recovered, with σ acting on the pair |1⟩, |2⟩. Using sin 2θ = √2λ/√(D² + 2λ²),

α_Γ = 2aγλ/√[(Δ + λ/2)² + 2λ²]. (7)

For λ ≪ Δ the root tends to Δ, and (7) becomes α = 2aγλ/Δ. Multiplying out, the root is √(Δ² + Δλ + 9λ²/4), whose first correction reproduces (6).

The opposite limit, λ ≫ Δ, gives α_Γ → 4aγ/3. The coefficient then no longer grows with λ, because the orbitals are already fully mixed. The linear law also needs k small enough that the k-dependent terms stay well below the gap to the next doublet. The lowest energy tends to −λ/2 + Δ/3 and the next doublet lies at Δ − λ/2, so this gap is 2Δ/3. It stays finite if λ grows at fixed Δ, but closes if the limit is reached by lowering Δ.

**What each derivation assumes**

Both derivations use the same six-band Hamiltonian, the same symmetry and one upper level Δ. They differ in what must be small.

The first needs λ and γ sin ka small against the gaps Δ_yz(k) and Δ_zx(k), but k itself may be finite. It therefore gives the anisotropy, the faster than linear growth and the point of failure. The second keeps λ whole and treats k as small. It therefore gives the correct slope at k = 0 when λ/Δ is not small, but says nothing about curvature. They agree where both λ/Δ and k are small, and there the splitting is proportional to λγ/Δ.

They also read the spin differently. In the first, σ is nearly the real spin. In the second, σ labels mixed states. Because ⟨+|−⟩ = 0, the upper orbitals do not contribute to the in-plane spin, which is reduced to cos²θ of its full value at small k.

Neither derivation resolves the shape of the wave functions along z. Let φ₀ and E₀ be the lowest xy envelope and its energy, and h the Hamiltonian of the yz or zx orbital across the layers. The elimination in (3) goes through unchanged, with γ/Δ replaced by an average over layers:

α = 2aλ⟨φ₀|γ(z)(h − E₀)⁻¹|φ₀⟩. (8)

For uniform γ this is 2aγλ Σ_n|S_n|²/Δ_n, where S_n is the overlap of φ₀ with the nth heavy envelope and Δ_n its energy above E₀. Since Σ_n|S_n|² = 1 and no Δ_n is below Δ, the simple formula is an upper limit to (8) for uniform γ.

**Numbers for an oxide interface**

The parameters are rough values for the electron gas at a LaAlO3/SrTiO3 interface: a = 0.39 nm, t1 = 0.30 eV, t2 = 0.03 eV, λ = 20 meV and γ = 10 meV. A uniform field of 0.40 MV/cm across a chain of layers puts the lowest xy level at 44.23 meV and the lowest yz/zx level at 97.19 meV, so

Δ = 97.19 − 44.23 = 52.96 meV.

The second-order coefficient is

α = 2 × 0.39 × 10 × 20/52.96 = 2.95 meV nm = 2.95 × 10⁻¹² eV m.

Here λ/Δ = 0.38 is not very small. Formula (7) gives 156/√(62.96² + 2 × 20²) = 2.26 meV nm, or 0.77 of the second-order value.

For a sheet density of 5 × 10¹² cm⁻² in one nearly spin-degenerate subband, k_F = √(2πn) = 0.56 nm⁻¹. The kinetic energy there is 14.3 meV, below the second xy level, which lies 31 meV above the first. The splittings at k_F are:

- linear law, second order in the couplings: 3.30 meV
- linear law with α_Γ: 2.53 meV
- six-band diagonalization, k along x: 3.18 meV
- six-band diagonalization, k along the diagonal: 2.72 meV

The first and third values agree within 4%, but through a cancellation. Finite λ lowers the slope by 23%, and the approach to the heavy band raises the splitting along x by 25% above the corrected linear law. Along the diagonal the rise is 7%. Equation (5), with coefficient 4.93 and k_F a = 0.219, predicts 24% and 12%. It is only a guide here, for two reasons: it is truncated at q², while (4) unexpanded gives 31% and 13%, and it assumes weak coupling, while the finite λ and γ lower these values to 25% and 7%. The closeness of 24% to 25% is a cancellation of the two errors.

The orbital moment at k_F along x, with λ = 0, is −0.21, against −0.17 from the small-k formula. The gap explains the difference: at k_F it has shrunk to 52.96 − 0.9 × 14.28 = 40.1 meV. With λ restored, the lower branch has ⟨σ_y⟩ = +0.97, the direction that (1) requires for positive α and k_x.

The envelopes matter more. The squared overlap of the lowest xy and heavy envelopes is 0.47, and (8) with uniform γ gives 1.85 meV nm, 37% below the simple formula. Diagonalizing the layered model with the full λ gives 1.57 meV nm and a splitting of 2.17 meV at k_F along x. If γ keeps its value in the first layer and vanishes elsewhere, the coefficient drops to 0.39 meV nm, a quarter of the uniform case. The xy state has 39% of its weight in that layer, but (8) weights the layer by φ₀ times (h − E₀)⁻¹φ₀, not by φ₀².

**The model beside real interfaces**

Rashba coefficients inferred from transport at such interfaces are roughly of order 10⁻¹² to 10⁻¹¹ eV m, so the values found with uniform γ have a realistic size, while the first-layer value lies below this range. This is weak evidence for the model, since γ is poorly known and α is proportional to it. The density chosen is low: in this well the second xy subband, 31 meV above the first, begins to fill near 1.1 × 10¹³ cm⁻². With Δ held fixed, the crossing at k_c = 1.15 nm⁻¹ corresponds to about 2 × 10¹³ cm⁻² in the lowest subband alone, if the Fermi line is taken as a circle of radius k_c, and formula (1) should not be used near it. The assumption most open to doubt is a uniform γ, because inversion breaking may be concentrated near the interface; the first-layer case shows that this can cost a factor of four.

Some other neglected effects can be estimated for these numbers. With a relative permittivity of 300, the mobile sheet produces a field of 0.03 MV/cm, about 8% of the field assumed; most of that field must come from other charge. For an assumed e_g gap of 2 eV, Δ is 2.6% of that gap. Between normalized orbitals the element of L_z from xy to x² − y² has magnitude 2, twice the elements within t2g, and the dropped e_g amplitude in the lowest state at k = 0 is about 5% of the yz/zx amplitude kept. Through spin-orbit coupling alone it changes α by less than 1%; inversion-breaking hopping into e_g is not included in this estimate. At a mobility of 1000 cm²/Vs the broadening ħ/τ estimated from the transport time is 1.4 meV, so the 2.17 meV splitting is at best marginally resolved; the single-particle lifetime can be shorter and the broadening larger. The thermal energy at 4 K, 0.34 meV, is smaller than this broadening. The full set of values is in the numerical output.

Computed results

```
lattice constant a: 0.39 nm
large hopping t1: 0.30 eV
small hopping t2: 0.03 eV
spin-orbit constant lambda: 20.0 meV
bulk t2g spin-orbit splitting: 30.0 meV
inversion-breaking hopping gamma: 10.0 meV
field: 0.40 MV/cm
potential step per layer: 15.60 meV
sheet density: 5.0 10^12 cm^-2
lowest xy level in the well: 44.23 meV
second xy level in the well: 75.48 meV
lowest yz/zx level in the well: 97.19 meV
orbital splitting Delta: 52.96 meV
lambda/Delta: 0.378
alpha, second order: 2.946 meV nm
alpha, second order: 2.946 10^-12 eV m
alpha, all orders in lambda: 2.260 meV nm
ratio all orders / second order: 0.767
Fermi wave vector: 0.560 nm^-1
k_F a: 0.219
xy kinetic energy at k_F along x: 14.28 meV
crossing wave vector along x: 1.145 nm^-1
cubic coefficient (t1-t2)/Delta - 1/6: 4.932
splitting at k_F, 2 alpha k, second order: 3.302 meV
splitting at k_F, 2 alpha k, all orders: 2.534 meV
splitting at k_F along x, six bands: 3.177 meV
splitting at k_F along diagonal, six bands: 2.721 meV
<L_y> at k_F along x, gamma only: -0.211 hbar
<L_y> at k_F, linear formula: -0.165 hbar
<sigma_y>, lower branch at k_F along x: 0.973
squared overlap of lowest envelopes: 0.466
alpha, layers, second order: 1.845 meV nm
alpha, layers, full lambda: 1.566 meV nm
alpha, layers, gamma in first layer only: 0.391 meV nm
weight of xy state in first layer: 0.386
splitting at k_F along x, layers: 2.167 meV
assumed e_g gap: 2.0 eV
Delta / e_g gap: 0.026
assumed relative permittivity: 300
field of the mobile sheet: 0.030 MV/cm
in-plane xy mass: 0.835 electron masses
assumed mobility: 1000 cm2/Vs
lifetime broadening hbar/tau: 1.386 meV
temperature: 4.0 K
thermal energy: 0.345 meV
```
